# Most Probable Switching Field of a Ferroelectric under a Field Ramp: a numerical check

```python
"""
Result under test: a region that reverses at its first nucleation event,
with rate k(E) = k0 exp(-Ea/E), under a field ramp E = r t, has its most
probable switching field at E* = Ea / (2 W(sqrt(L)/2)), L = k0 Ea / r.
k0: rate prefactor (1/s); Ea: activation field (MV/cm);
r: ramp rate (MV/cm/s); W: principal Lambert function; x = Ea/E.
The independent road multiplies survival probabilities over small steps.
Material and circuit values are rough assumptions for a thin hafnia film.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn, lambertw

k0, Ea, r = 1e12, 10.0, 1e6


def peak_formula(activation, ramp):
    return activation / (2 * lambertw(np.sqrt(k0 * activation / ramp) / 2).real)


def hazard(E, activation=Ea, ramp=r):
    x = activation / E
    return k0 * activation / ramp * expn(2, x) / x


def stepped_ramp(activation=Ea, ramp=r, start=0.0, top=1.6, n=400000):
    """First-event log probability in each small field step."""
    h = (top - start) / n
    E = start + (np.arange(n) + 0.5) * h
    log_q = np.log(k0 * h / ramp) - activation / E
    log_survival = np.cumsum(np.log1p(-np.exp(log_q)))
    log_p = log_q + np.concatenate(([0.0], log_survival[:-1]))
    return E, log_p


def stepped_peak(**kw):
    E, log_p = stepped_ramp(**kw)
    return E[np.argmax(log_p)]


def full_width(E, density):
    above = E[density >= density.max() / 2]
    return above[-1] - above[0]


# Peak, uniqueness and distribution
L = k0 * Ea / r
E_star = peak_formula(Ea, r)
x = Ea / E_star
E, log_p = stepped_ramp()
prob = np.exp(log_p)
E_direct = E[np.argmax(log_p)]
assert abs(E_direct - E_star) < 2e-5
signs = np.sign(np.diff(log_p[::1000]))
assert np.count_nonzero(np.diff(signs)) == 1 and signs[0] > 0 > signs[-1]
assert abs(prob.sum() - 1) < 1e-8

H_star = x * np.exp(x) * expn(2, x)
H_quad = quad(lambda f: k0 / r * np.exp(-Ea / f), 0, E_star,
              epsabs=1e-12, epsrel=1e-11)[0]
assert abs(H_star / H_quad - 1) < 1e-8
switched = 1 - np.exp(-H_star)
assert abs(prob[E <= E_star].sum() - switched) < 1e-4

median = brentq(lambda f: hazard(f) - np.log(2), 0.3, 1.5)
assert abs(E[np.searchsorted(np.cumsum(prob), 0.5)] - median) < 2e-5
mean = np.sum(E * prob)
spread = np.sqrt(np.sum((E - mean) ** 2 * prob))
mean_quad = quad(lambda f: np.exp(-hazard(f)), 0, 1.6,
                 points=[0.6, 0.9, 1.1], limit=200)[0]
assert abs(mean - mean_quad) < 2e-5
assert mean < median < E_star
width = full_width(E, prob)
E_999 = brentq(lambda f: hazard(f) - np.log(1000), 0.3, 1.5)

# Fixed-point solution by hand
iterates = [10.0]
for _ in range(6):
    iterates.append(np.log(L) - 2 * np.log(iterates[-1]))
assert abs(iterates[-1] - x) < 1e-4

# Ramp-rate and activation-field sensitivities
ramp_peaks = {}
for ramp in (1e5, 1e6, 1e7):
    ramp_peaks[ramp] = peak_formula(Ea, ramp)
    assert abs(stepped_peak(ramp=ramp) - ramp_peaks[ramp]) < 3e-5
slope = Ea / (x * (x + 2))
slope_direct = (stepped_peak(ramp=r * np.exp(0.1))
                - stepped_peak(ramp=r * np.exp(-0.1))) / 0.2
assert abs(slope - slope_direct) < 2e-4
elasticity = (x + 1) / (x + 2)
elasticity_direct = (np.log(stepped_peak(activation=10.5)
                     / stepped_peak(activation=9.5)) / np.log(10.5 / 9.5))
assert abs(elasticity - elasticity_direct) < 1e-3

# Shortcut: current rate multiplied by elapsed time equals one
E_short = brentq(lambda f: k0 * np.exp(-Ea / f) * f / r - 1, 0.3, 1.5)
assert abs(E_short - Ea / lambertw(L).real) < 1e-9
switched_short = 1 - np.exp(-hazard(E_short))
assert E_short < E_star and switched_short < switched

# Spread of activation fields among regions
relative_spread = 0.10
fields = np.linspace(0.2, 2.0, 3601)
activations = np.linspace(5.0, 15.0, 401)
weights = np.exp(-0.5 * ((activations / Ea - 1) / relative_spread) ** 2)
weights /= weights.sum()
F, A = fields[:, None], activations[None, :]
mixture = (k0 / r * np.exp(-A / F - hazard(F, A))) @ weights
df = fields[1] - fields[0]
assert abs(mixture.sum() * df - 1) < 1e-4
E_mixture = fields[np.argmax(mixture)]
width_mixture = full_width(fields, mixture)
mean_mixture = np.sum(fields * mixture) * df
std_mixture = np.sqrt(np.sum((fields - mean_mixture) ** 2 * mixture) * df)
std_estimate = np.hypot(spread, elasticity * E_star * relative_spread)
assert abs(std_mixture / std_estimate - 1) < 0.03

# Temperature, with barrier energy at fixed field held constant
T_ref, T_hot = 300.0, 358.0
barrier = x * const.k * T_ref / const.e
Ea_hot = Ea * T_ref / T_hot
E_hot = peak_formula(Ea_hot, r)
assert abs(stepped_peak(activation=Ea_hot) - E_hot) < 2e-5

# Unscreened interface layer: displacement continuity and total voltage
d_film, d_layer = 10e-9, 0.5e-9
eps_film, eps_layer, Pr = 30.0, 30.0, 0.20
matrix = np.array([[const.epsilon_0 * eps_film, -const.epsilon_0 * eps_layer],
                   [d_film, d_layer]])
offset = np.linalg.solve(matrix, [Pr, 0.0])[0] / 1e8
gain = np.linalg.solve(matrix, [0.0, d_film])[0]
offset_formula = Pr * d_layer / (const.epsilon_0 * (
    eps_layer * d_film + eps_film * d_layer)) / 1e8
assert abs(offset / offset_formula - 1) < 1e-10
E_film = peak_formula(Ea, r * gain)
assert abs(stepped_peak(ramp=r * gain, start=offset) - E_film) < 2e-5
E_applied = (E_film - offset) / gain
rate_start = k0 * np.exp(-Ea / offset)

# Circuit and growth delays
area, resistance = 100e-12, 100.0
density_peak = k0 / r * np.exp(-x - H_star)
current = 2 * Pr * area * density_peak * r
loss_field = current * resistance / d_film / 1e8
radius, wall_speed = 10e-9, 1.0
growth_time = radius / wall_speed
growth_shift = r * growth_time
breakdown = 4.0
assert E_999 < breakdown

print(f"prefactor k0 = {k0:.1e} 1/s")
print(f"activation field Ea = {Ea:.1f} MV/cm")
print(f"ramp rate r = {r:.1e} MV/cm/s")
print(f"dimensionless L = {L:.3e}; ln L = {np.log(L):.4f}")
print(f"Lambert argument sqrt(L)/2 = {np.sqrt(L)/2:.3f}")
print(f"Lambert value W = {x/2:.5f}; x = {x:.5f}")
print("hand iterates of x: " + ", ".join(f"{v:.4f}" for v in iterates))
print(f"most probable field, formula = {E_star:.5f} MV/cm")
print(f"most probable field, stepped ramp = {E_direct:.5f} MV/cm")
print(f"voltage across 10 nm film at peak = {E_star*1e8*d_film:.4f} V")
print(f"time at peak = {E_star/r*1e6:.4f} microseconds")
print(f"nucleation rate at peak = {k0*np.exp(-x):.4e} 1/s")
print(f"integrated hazard at peak = {H_star:.4f}")
print(f"fraction switched at peak = {switched:.4f}")
print(f"probability density at peak = {density_peak:.3f} per MV/cm")
print(f"median field = {median:.4f} MV/cm")
print(f"mean field = {mean:.4f} MV/cm")
print(f"standard deviation = {spread:.4f} MV/cm")
print(f"full width at half maximum = {width:.4f} MV/cm")
for ramp, field in ramp_peaks.items():
    print(f"peak at ramp {ramp:.0e} MV/cm/s = {field:.4f} MV/cm")
print(f"dE*/d ln r = {slope:.4f} MV/cm")
print(f"local slope per decade of r = {slope*np.log(10):.4f} MV/cm")
print(f"d ln E*/d ln Ea = {elasticity:.4f}")
print(f"shortcut field = {E_short:.4f} MV/cm")
print(f"fraction switched at shortcut field = {switched_short:.4f}")
print(f"assumed relative spread of Ea = {relative_spread:.2f}")
print(f"peak with Ea spread = {E_mixture:.4f} MV/cm")
print(f"full width with Ea spread = {width_mixture:.4f} MV/cm")
print(f"standard deviation with Ea spread = {std_mixture:.4f} MV/cm")
print(f"barrier at peak, {T_ref:.0f} K = {barrier:.4f} eV")
print(f"Ea at {T_hot:.0f} K = {Ea_hot:.3f} MV/cm")
print(f"peak at {T_hot:.0f} K = {E_hot:.4f} MV/cm")
print(f"film and interface thickness = {d_film*1e9:.1f}, {d_layer*1e9:.1f} nm")
print(f"relative permittivities, film and layer = {eps_film:.0f}, {eps_layer:.0f}")
print(f"remanent polarization = {Pr*100:.1f} uC/cm2")
print(f"unscreened assisting field = {offset:.4f} MV/cm")
print(f"film field per applied field = {gain:.4f}")
print(f"film field at peak with layer = {E_film:.4f} MV/cm")
print(f"applied V/film thickness at peak with layer = {E_applied:.4f} MV/cm")
print(f"rate at zero applied voltage with layer = {rate_start:.3e} 1/s")
print(f"capacitor area = {area*1e12:.0f} um2; resistance = {resistance:.0f} ohm")
print(f"peak switching current = {current*1e3:.4f} mA")
print(f"field lost in series resistance = {loss_field:.4f} MV/cm")
print(f"growth radius = {radius*1e9:.0f} nm; wall speed = {wall_speed:.1f} m/s")
print(f"growth time = {growth_time*1e9:.1f} ns")
print(f"growth-delay shift = {growth_shift:.4f} MV/cm")
print(f"field with 99.9 percent switched = {E_999:.4f} MV/cm")
print(f"rough assumed breakdown field = {breakdown:.1f} MV/cm")
print("all assertions hold")
```

It prints:

```
prefactor k0 = 1.0e+12 1/s
activation field Ea = 10.0 MV/cm
ramp rate r = 1.0e+06 MV/cm/s
dimensionless L = 1.000e+07; ln L = 16.1181
Lambert argument sqrt(L)/2 = 1581.139
Lambert value W = 5.63662; x = 11.27323
hand iterates of x: 10.0000, 11.5129, 11.2312, 11.2807, 11.2719, 11.2735, 11.2732
most probable field, formula = 0.88706 MV/cm
most probable field, stepped ramp = 0.88706 MV/cm
voltage across 10 nm film at peak = 0.8871 V
time at peak = 0.8871 microseconds
nucleation rate at peak = 1.2709e+07 1/s
integrated hazard at peak = 0.8580
fraction switched at peak = 0.5760
probability density at peak = 5.389 per MV/cm
median field = 0.8729 MV/cm
mean field = 0.8660 MV/cm
standard deviation = 0.0767 MV/cm
full width at half maximum = 0.1729 MV/cm
peak at ramp 1e+05 MV/cm/s = 0.7546 MV/cm
peak at ramp 1e+06 MV/cm/s = 0.8871 MV/cm
peak at ramp 1e+07 MV/cm/s = 1.0700 MV/cm
dE*/d ln r = 0.0668 MV/cm
local slope per decade of r = 0.1539 MV/cm
d ln E*/d ln Ea = 0.9247
shortcut field = 0.7400 MV/cm
fraction switched at shortcut field = 0.0629
assumed relative spread of Ea = 0.10
peak with Ea spread = 0.8660 MV/cm
full width with Ea spread = 0.2615 MV/cm
standard deviation with Ea spread = 0.1111 MV/cm
barrier at peak, 300 K = 0.2914 eV
Ea at 358 K = 8.380 MV/cm
peak at 358 K = 0.7534 MV/cm
film and interface thickness = 10.0, 0.5 nm
relative permittivities, film and layer = 30, 30
remanent polarization = 20.0 uC/cm2
unscreened assisting field = 0.3585 MV/cm
film field per applied field = 0.9524
film field at peak with layer = 0.8838 MV/cm
applied V/film thickness at peak with layer = 0.5515 MV/cm
rate at zero applied voltage with layer = 7.713e-01 1/s
capacitor area = 100 um2; resistance = 100 ohm
peak switching current = 0.2155 mA
field lost in series resistance = 0.0216 MV/cm
growth radius = 10 nm; wall speed = 1.0 m/s
growth time = 10.0 ns
growth-delay shift = 0.0100 MV/cm
field with 99.9 percent switched = 1.0522 MV/cm
rough assumed breakdown field = 4.0 MV/cm
all assertions hold
```
